**Missing charge-fluctuation energy and the lithium insertion voltage of iron phosphate**

The program compares exact diagonalization, a semilocal energy form and its Hubbard-corrected version for a model of FePO₄ and LiFePO₄ with five minority-spin d orbitals coupled to ligand orbitals. U is the d-shell repulsion, U' the strength of the added Hubbard term, n the d occupation matrix and D = Tr n(1−n). It asserts that PBE lies below the straight line for a fractionally filled model 3d orbital, and that the missing energy respects its two bounds in both phases for seven parameter sets. It also asserts the slope e dV/dU' = ½[D(FePO₄) − D(LiFePO₄)] by finite differences, and the second-order formula at weak coupling. Two control cases are asserted: without mixing U' leaves the voltage unchanged, and with stronger mixing in LiFePO₄ it lowers the voltage. For the chosen parameters the semilocal voltage is 0.39 V too low, and U' = 4 eV raises it by 0.42 V. The model leaves out hopping between iron sites, which can make the semilocal D larger in LiFePO₄ than in FePO₄ and the slope at small U' negative. The output also sizes several neglected effects. For a singly filled, isolated 3d orbital of Slater form it gives a PBE error of −2.6 eV. The Hubbard term does not correct this kind of error, and its size and sign in the solid are not determined here.

## Verification by program

```python
"""
Why semilocal functionals give too low a lithium insertion voltage for iron
phosphate, and why a Hubbard term on iron d states raises it.

Result under test: a semilocal energy omits (U/2)*variance of the d count.
In the model below, which has no iron-iron hopping, the omission is
larger in FePO4 than in LiFePO4, so the voltage
    e V = E(FePO4) + E(Li) - E(LiFePO4)
comes out too low; adding (U'/2) Tr n(1-n) raises it, with
    e dV/dU' = [D(FePO4) - D(LiFePO4)] / 2,   D = Tr n(1-n).

Model: five minority-spin d orbitals, each coupled to one ligand orbital.
FePO4 has 5 electrons in these 10 spin orbitals, LiFePO4 has 6.
  U     screened repulsion between minority d electrons (eV)
  gap   energy of the first ligand-to-iron transfer (eV)
  t     couplings of the five channels (eV)
  split lowering of the first d orbital (eV)
  U'    strength of the added Hubbard term (eV)
Energies common to all treatments cancel in voltage differences.
"""
import numpy as np
from scipy import constants
from scipy.special import gammainc, gamma, factorial
from pyscf.dft import libxc

HARTREE_EV = constants.value("Hartree energy in eV")
U, GAP, SPLIT = 4.0, 4.0, 0.1
T = np.array([1.0, 1.0, 1.0, 2.0, 2.0])
HOST, LITHIATED = 5, 6


def d_levels(gap):
    levels = np.full(5, float(gap))
    levels[0] -= SPLIT
    return levels


def exact(n_el, t=T, u=U, gap=GAP):
    """Full diagonalization: energy, mean d count, variance of d count."""
    states = [s for s in range(1 << 10) if bin(s).count("1") == n_el]
    index = {s: k for k, s in enumerate(states)}
    levels = d_levels(gap)
    h = np.zeros((len(states), len(states)))
    count = np.zeros(len(states))
    for k, s in enumerate(states):
        # bit 2i: ligand orbital i, bit 2i+1: d orbital i (adjacent: no sign)
        occ = np.array([(s >> (2 * i + 1)) & 1 for i in range(5)])
        count[k] = occ.sum()
        h[k, k] = occ @ levels + 0.5 * u * count[k] * (count[k] - 1)
        for i in range(5):
            pair = (s >> (2 * i)) & 3
            if pair in (1, 2):
                h[index[s ^ (3 << (2 * i))], k] = -t[i]
    energy, vec = np.linalg.eigh(h)
    weight = vec[:, 0] ** 2
    mean = weight @ count
    return energy[0], mean, weight @ count**2 - mean**2


def mean_field(n_el, t=T, u=U, u_added=0.0, gap=GAP):
    """Self-consistent minimum of the semilocal form plus Hubbard term.
    Returns energy, mean d count, D, highest occupied level."""
    h0 = np.zeros((10, 10))
    h0[5:, 5:] = np.diag(d_levels(gap))
    for i in range(5):
        h0[i, 5 + i] = h0[5 + i, i] = -t[i]
    n = np.zeros((5, 5))
    if n_el == LITHIATED:
        n[0, 0] = 1.0
    for _ in range(3000):
        h = h0.copy()
        h[5:, 5:] += (u * (np.trace(n) - 0.5) + 0.5 * u_added) * np.eye(5)
        h[5:, 5:] -= u_added * n
        eps, c = np.linalg.eigh(h)
        dens = c[:, :n_el] @ c[:, :n_el].T
        change = dens[5:, 5:] - n
        if np.abs(change).max() < 1e-11:
            break
        n = n + 0.4 * change
    else:
        raise RuntimeError("self-consistency not reached")
    n = dens[5:, 5:]
    total = np.trace(n)
    fluct = total - np.sum(n * n)
    energy = np.sum(h0 * dens) + 0.5 * u * total * (total - 1)
    return energy + 0.5 * u_added * fluct, total, fluct, eps[n_el - 1]


def missing(n_el, **kw):
    """Exact energy minus semilocal energy."""
    return exact(n_el, **kw)[0] - mean_field(n_el, **kw)[0]


def plus_u_voltage(u_added, t_host=T, t_lith=T):
    """Voltage up to a constant that is the same for every U'."""
    return (mean_field(HOST, t=t_host, u_added=u_added)[0]
            - mean_field(LITHIATED, t=t_lith, u_added=u_added)[0])


# ---- Part 1: PBE energy of a fractionally filled frozen 3d orbital --------
ZETA_D, ZETA_CORE = 3.3, 4.5      # rough iron-like Slater exponents, 1/bohr
xr, wr = np.polynomial.legendre.leggauss(140)
xa, wa = np.polynomial.legendre.leggauss(40)
r_line, wr = 4.5 * (xr + 1), 4.5 * wr
r, x = [a.ravel() for a in np.meshgrid(r_line, xa, indexing="ij")]
volume = (2 * np.pi * np.outer(wr * r_line**2, wa)).ravel()


def shell(zeta, lobed):
    """Density and gradient (radial, polar, 0) of one n=3 Slater electron."""
    radial = (2 * zeta) ** 7 / factorial(6) * r**4 * np.exp(-2 * zeta * r)
    if lobed:
        ang = 5 / (16 * np.pi) * (3 * x**2 - 1) ** 2
        dang = 5 / (16 * np.pi) * 12 * x * (3 * x**2 - 1)
    else:
        ang, dang = np.full_like(x, 1 / (4 * np.pi)), np.zeros_like(x)
    return np.array([radial * ang, radial * ang * (4 / r - 2 * zeta),
                     -np.sqrt(1 - x**2) / r * radial * dang, 0 * r])


orbital = shell(ZETA_D, True)
assert abs(volume @ orbital[0] - 1) < 1e-8


def slater_integral(k):
    p2 = (2 * ZETA_D) ** 7 / factorial(6) * r_line**6 \
        * np.exp(-2 * ZETA_D * r_line)
    inner = gamma(7 + k) / (2 * ZETA_D) ** k / factorial(6) \
        * gammainc(7 + k, 2 * ZETA_D * r_line)
    return 2 * np.sum(wr * p2 * inner / r_line ** (k + 1))


self_repulsion = (slater_integral(0) + 4 / 49 * slater_integral(2)
                  + 4 / 49 * slater_integral(4))


def pbe_xc(f, others):
    core = 4 * shell(ZETA_CORE, False)
    minority = f * orbital + (core if others else 0)
    majority = (core + 5 * shell(ZETA_D, False)) if others else 0 * orbital
    total = minority[0] + majority[0]
    if total.max() == 0:
        return 0.0
    exc = libxc.eval_xc("PBE,PBE", (minority, majority), spin=1)[0]
    return volume @ (exc * total)


def below_chord(f, others):
    xc = pbe_xc(f, others) - (1 - f) * pbe_xc(0, others) - f * pbe_xc(1, others)
    return (xc - 0.5 * self_repulsion * f * (1 - f)) * HARTREE_EV


for with_others in (False, True):
    for filling in (0.25, 0.5, 0.75):
        assert below_chord(filling, with_others) < 0
dev_alone, dev_shells = below_chord(0.5, False), below_chord(0.5, True)
endpoint = (0.5 * self_repulsion + pbe_xc(1, False)) * HARTREE_EV

# ---- Part 2: the two phases ----------------------------------------------
ex = {q: exact(q) for q in (HOST, LITHIATED)}
sl = {q: mean_field(q) for q in (HOST, LITHIATED)}
hub = {q: mean_field(q, u_added=U) for q in (HOST, LITHIATED)}
gap_missing = {q: ex[q][0] - sl[q][0] for q in ex}
error_v = gap_missing[HOST] - gap_missing[LITHIATED]
rise_v = plus_u_voltage(U) - plus_u_voltage(0)
bound_v = 0.5 * U * (ex[HOST][2] - sl[LITHIATED][2])
assert bound_v > 0 and error_v >= bound_v
assert rise_v > 0 and abs(rise_v - error_v) < error_v

# Energy bracket and sign of the error, also away from the chosen parameters
rng = np.random.default_rng(3)
cases = [(U, GAP, 1.0)] + [(rng.uniform(2, 5), rng.uniform(3.5, 6),
                            rng.uniform(0.7, 1.2)) for _ in range(6)]
for u_c, gap_c, scale in cases:
    lost = {}
    for q in (HOST, LITHIATED):
        kw = dict(t=scale * T, u=u_c, gap=gap_c)
        e_ex, _, var = exact(q, **kw)
        e_sl, _, fluct, _ = mean_field(q, **kw)
        e_hf = mean_field(q, u_added=u_c, **kw)[0]
        lost[q] = e_ex - e_sl
        assert 0.5 * u_c * var <= lost[q] + 1e-8
        assert e_ex <= e_hf + 1e-8
        assert e_hf - e_sl <= 0.5 * u_c * fluct + 1e-8
    assert lost[HOST] > lost[LITHIATED]

# Slope of the voltage against U' by finite difference
step = 1e-3
slopes = {}
for u_a in (0.0, 2.0, 4.0):
    numeric = (plus_u_voltage(u_a + step) - plus_u_voltage(u_a - step)) / (2 * step)
    slopes[u_a] = 0.5 * (mean_field(HOST, u_added=u_a)[2]
                         - mean_field(LITHIATED, u_added=u_a)[2])
    assert abs(numeric - slopes[u_a]) < 1e-5


# Second-order formula against full calculations at weak coupling
def second_order(t):
    lev = d_levels(GAP)
    host = np.sum(t**2 * (1 / (lev - U / 2) - 1 / lev))
    lith = np.sum((t**2 * (1 / (lev + U / 2) - 1 / (lev + U)))[1:])
    return host - lith


rest = []
for scale in (0.1, 0.05):
    full = missing(HOST, t=scale * T) - missing(LITHIATED, t=scale * T)
    rest.append(abs(full - second_order(scale * T)))
weak_relative = rest[1] / full
assert weak_relative < 0.05
assert 11 < rest[0] / rest[1] < 20      # remainder is of fourth order in t

# No mixing: the level moves by -U'/2 but the voltage does not move
tiny = 1e-6 * T
level_move = (mean_field(LITHIATED, t=tiny, u_added=U)[3]
              - mean_field(LITHIATED, t=tiny)[3])
rise_unmixed = plus_u_voltage(U, tiny, tiny) - plus_u_voltage(0, tiny, tiny)
assert abs(level_move + U / 2) < 1e-6 and abs(rise_unmixed) < 1e-6

# Stronger mixing in the lithiated phase reverses the effect
rise_reversed = plus_u_voltage(U, T, 4 * T) - plus_u_voltage(0, T, 4 * T)
assert mean_field(LITHIATED, t=4 * T)[2] > sl[HOST][2] and rise_reversed < 0

# ---- Part 3: size of neglected effects -----------------------------------
BOND_RATIO, V_PD, DELTA_U, TEMP = 1.06, 0.5, 0.5, 298.15
short_bond = missing(HOST, t=T * BOND_RATIO**3.5) - gap_missing[LITHIATED]
# Iron-oxygen repulsion V: U -> U-2V, and the first transfer costs gap-V
with_vpd = (missing(HOST, u=U - 2 * V_PD, gap=GAP - V_PD)
            - missing(LITHIATED, u=U - 2 * V_PD))
unequal_u = mean_field(HOST, u_added=U + DELTA_U)[0] - hub[HOST][0]
entropy_mv = 1e3 * constants.k * TEMP / constants.e * np.log(3 * 5 / 6)

print(f"3d exponent {ZETA_D} /bohr, 3s3p exponent {ZETA_CORE} /bohr")
print(f"3d self-repulsion J: {self_repulsion * HARTREE_EV:.2f} eV")
print(f"PBE minus chord, half filled, orbital alone: {dev_alone:.2f} eV")
print(f"PBE minus chord, half filled, other shells present: {dev_shells:.2f} eV")
print(f"equivalent bare curvature, shells present: {-8 * dev_shells:.1f} eV")
print(f"PBE error of singly filled isolated 3d orbital: {endpoint:+.2f} eV")
print(f"model: U {U} eV, gap {GAP} eV, split {SPLIT} eV")
print(f"model: pi couplings {T[0]} eV (3), sigma couplings {T[4]} eV (2)")
for q, name in ((HOST, "FePO4"), (LITHIATED, "LiFePO4")):
    print(f"{name} minority d count: exact {ex[q][1]:.3f}, semilocal "
          f"{sl[q][1]:.3f}, +U {hub[q][1]:.3f}")
    print(f"{name} d-count variance: exact {ex[q][2]:.3f}, semilocal D "
          f"{sl[q][2]:.3f}, +U D {hub[q][2]:.3f}")
    print(f"{name} energy: exact {ex[q][0]:.3f}, semilocal {sl[q][0]:.3f}, "
          f"+U {hub[q][0]:.3f} eV")
    print(f"{name} missing energy: {gap_missing[q]:.3f} eV, bounds "
          f"{0.5 * U * ex[q][2]:.3f} to {0.5 * U * sl[q][2]:.3f} eV")
    print(f"{name} semilocal interaction energy: "
          f"{0.5 * U * sl[q][1] * (sl[q][1] - 1):+.3f} eV")
print(f"exact minus semilocal voltage: {error_v:.3f} V")
print(f"rigorous lower bound on it: {bound_v:.3f} V")
print(f"second-order formula at full coupling: {second_order(T):.3f} V")
print(f"its relative error at 1/20 coupling: {100 * weak_relative:.2f} %")
for u_a in (1.0, 2.0, 3.0, 4.0):
    print(f"voltage rise at U' = {u_a:.0f} eV: "
          f"{plus_u_voltage(u_a) - plus_u_voltage(0):.3f} V")
for u_a, slope in slopes.items():
    print(f"slope dV/dU' at U' = {u_a:.0f} eV: {slope:.3f} V/eV")
print(f"no mixing, U' = {U:.0f} eV: level moves {level_move:.2f} eV, "
      f"voltage moves {abs(rise_unmixed):.3f} V")
print(f"LiFePO4 couplings times 4: voltage change {rise_reversed:.3f} V")
print(f"bond ratio {BOND_RATIO}, FePO4 couplings times {BOND_RATIO**3.5:.3f}: "
      f"voltage error {short_bond:.3f} V")
print(f"Fe-O repulsion {V_PD} eV: voltage error {with_vpd:.3f} V")
print(f"U' larger by {DELTA_U} eV in FePO4 only: voltage {unequal_u:+.3f} V")
print(f"spin and orbital entropy at {TEMP} K: at most {entropy_mv:.1f} mV")
print("PASS")
```

Output:

```
3d exponent 3.3 /bohr, 3s3p exponent 4.5 /bohr
3d self-repulsion J: 24.83 eV
PBE minus chord, half filled, orbital alone: -1.82 eV
PBE minus chord, half filled, other shells present: -2.66 eV
equivalent bare curvature, shells present: 21.3 eV
PBE error of singly filled isolated 3d orbital: -2.63 eV
model: U 4.0 eV, gap 4.0 eV, split 0.1 eV
model: pi couplings 1.0 eV (3), sigma couplings 2.0 eV (2)
FePO4 minority d count: exact 0.349, semilocal 0.472, +U 0.330
FePO4 d-count variance: exact 0.282, semilocal D 0.416, +U D 0.300
FePO4 energy: exact -2.191, semilocal -2.868, +U -2.154 eV
FePO4 missing energy: 0.677 eV, bounds 0.564 to 0.833 eV
FePO4 semilocal interaction energy: -0.498 eV
LiFePO4 minority d count: exact 1.128, semilocal 1.182, +U 1.126
LiFePO4 d-count variance: exact 0.119, semilocal D 0.171, +U D 0.121
LiFePO4 energy: exact 2.729, semilocal 2.444, +U 2.732 eV
LiFePO4 missing energy: 0.285 eV, bounds 0.238 to 0.342 eV
LiFePO4 semilocal interaction energy: +0.430 eV
exact minus semilocal voltage: 0.392 V
rigorous lower bound on it: 0.221 V
second-order formula at full coupling: 2.353 V
its relative error at 1/20 coupling: 1.95 %
voltage rise at U' = 1 eV: 0.119 V
voltage rise at U' = 2 eV: 0.229 V
voltage rise at U' = 3 eV: 0.331 V
voltage rise at U' = 4 eV: 0.425 V
slope dV/dU' at U' = 0 eV: 0.123 V/eV
slope dV/dU' at U' = 2 eV: 0.106 V/eV
slope dV/dU' at U' = 4 eV: 0.090 V/eV
no mixing, U' = 4 eV: level moves -2.00 eV, voltage moves 0.000 V
LiFePO4 couplings times 4: voltage change -0.437 V
bond ratio 1.06, FePO4 couplings times 1.226: voltage error 0.509 V
Fe-O repulsion 0.5 eV: voltage error 0.321 V
U' larger by 0.5 eV in FePO4 only: voltage +0.073 V
spin and orbital entropy at 298.15 K: at most 23.5 mV
PASS
```
